# Why median selector leakage underestimates the leakage of a crossbar array: a program that tests the result

```python
# RESULT UNDER TEST
# Selectors leak I = C(V,T) exp(-phi/kT), phi Gaussian (mean phi0, deviation sigma).
# With s = sigma/kT the mean leakage is exp(s^2/2) times the median leakage, so
# the expected total of M independent cells is M * I_median * exp(s^2/2).
# Symbols: phi barrier (eV); z = (phi0 - phi)/sigma, positive for leaky cells;
# V half-select voltage; C contains the field-driven hopping factor.
# Currents in A, lengths in m, energies in eV unless a name says otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.stats import norm

q = const.e
kB = const.k / const.e                 # eV/K
T_room, T_hot = 300.0, 358.0
phi0, sigma = 0.40, 0.040
V_half = 1.2
film, side, hop = 20e-9, 20e-9, 5e-9
trap_density, attempt_rate = 1e25, 1e13
lines = 1024
M = 2 * (lines - 1)


def leakage(phi, T=T_room, V=V_half, thickness=film, clip=False):
    """Forward minus backward hopping over a barrier tilted by the field."""
    lowering = V * hop / (2 * thickness)
    forward = phi - lowering
    if clip:
        forward = np.maximum(forward, 0.0)
    scale = q * side**2 * trap_density * hop * attempt_rate
    return scale * (np.exp(-forward / (kB * T))
                    - np.exp(-(phi + lowering) / (kB * T)))


z_grid = np.linspace(-9, 9, 1801)
phi_grid = phi0 - sigma * z_grid
weight = norm.pdf(z_grid)


def average(values):
    return trapezoid(values * weight, z_grid)


kT = kB * T_room
s = sigma / kT
I_med = leakage(phi0)
I_mean = average(leakage(phi_grid))
enhancement = np.exp(s**2 / 2)
assert abs(I_mean / (I_med * enhancement) - 1) < 1e-8

# Hot case
s_hot = sigma / (kB * T_hot)
I_med_hot = leakage(phi0, T_hot)
I_mean_hot = average(leakage(phi_grid, T_hot))
assert abs(I_mean_hot / I_med_hot / np.exp(s_hot**2 / 2) - 1) < 1e-8

# Half of the mean current comes from barriers below phi_star
phi_star = phi0 - sigma**2 / kT
leaky_part = quad(lambda p: leakage(p) / I_med * norm.pdf(p, phi0, sigma),
                  phi0 - 9 * sigma, phi_star, epsabs=1e-11)[0]
half_share = leaky_part * I_med / I_mean
assert abs(half_share - 0.5) < 1e-6
fraction_half = norm.cdf(-s)

# Apparent activation energies from finite differences in 1/kT
beta, step = 1 / kT, 1e-3
T_up, T_down = 1 / (kB * (beta + step)), 1 / (kB * (beta - step))
E_med = -np.log(leakage(phi0, T_up) / leakage(phi0, T_down)) / (2 * step)
E_mean = -np.log(average(leakage(phi_grid, T_up))
                 / average(leakage(phi_grid, T_down))) / (2 * step)
assert abs((E_med - E_mean) - sigma**2 / kT) < 1e-6

# Simulated arrays
rng = np.random.default_rng(12345)
arrays = 4000
z = rng.standard_normal((arrays, M))
cells = leakage(phi0 - sigma * z)
totals = cells.sum(axis=1)
sample_median = np.median(cells[:200])
assert abs(sample_median / I_med - 1) < 0.02
assert abs(totals.mean() / (M * I_med * enhancement) - 1) < 0.006
scatter = np.sqrt((np.exp(s**2) - 1) / M)
scatter_sim = totals.std() / totals.mean()
assert abs(scatter_sim / scatter - 1) < 0.12   # heavy tail: slow convergence
typical_ratio = np.median(totals) / (M * I_mean)
largest_share = np.median(cells.max(axis=1) / totals)

# Cells above an illustrative current level, not a workable switching level:
# the median cell stays below it even at twice the half bias
I_switch = 1e-6
z_switch = np.log(I_switch / I_med) / s
n_switch = M * norm.sf(z_switch)
share_switch = norm.sf(z_switch - s)
over = cells > I_switch
n_switch_sim = over.sum() / arrays
share_switch_sim = cells[over].sum() / cells.sum()
assert abs(n_switch_sim / n_switch - 1) < 0.3      # few hundred events
assert abs(share_switch_sim / share_switch - 1) < 0.3
del cells, over

# Failure of the mean as a predictor at large s, for an unbounded lognormal only:
# in the hopping model the leakiest cells would lose their barrier first
wide = {}
for s_wide in (3.0, 6.0):
    relative = np.exp(s_wide * z)
    sums = relative.sum(axis=1)
    wide[s_wide] = (np.median(sums) / (M * np.exp(s_wide**2 / 2)),
                    np.median(relative.max(axis=1) / sums))
del relative
assert 0.3 < wide[3.0][0] < 0.95
assert wide[6.0][0] < 0.05 and wide[6.0][1] > 0.3
s_limit = np.sqrt(2 * np.log(M))

# Part of the variation shared by all cells of one array
sigma_shared = 0.020
sigma_local = np.sqrt(sigma**2 - sigma_shared**2)
shared_shift = sigma_shared * rng.standard_normal(arrays)
shared_totals = (np.exp(sigma_local / kT * z).sum(axis=1)
                 * np.exp(shared_shift / kT))
shared_enh = np.exp((sigma_local / kT)**2 / 2)
shared_enh_sim = np.median(shared_totals) / M
shared_log_sim = np.log(shared_totals).std()
assert abs(shared_enh_sim / shared_enh - 1) < 0.06
assert abs(shared_log_sim / (sigma_shared / kT) - 1) < 0.05
del z

# Uniform barriers with the same mean and deviation
half_width = np.sqrt(3) * sigma
uniform_enh = quad(lambda p: leakage(p) / I_med / (2 * half_width),
                   phi0 - half_width, phi0 + half_width)[0]
root = np.sqrt(3) * s
assert abs(uniform_enh / (np.sinh(root) / root) - 1) < 1e-7


# Neglected: series resistance of the memory element
def mean_with_series(resistance):
    low, high = np.zeros_like(phi_grid), np.full_like(phi_grid, V_half)
    for _ in range(60):
        mid = (low + high) / 2
        too_high = leakage(phi_grid, V=mid) > (V_half - mid) / resistance
        high = np.where(too_high, mid, high)
        low = np.where(too_high, low, mid)
    return average(leakage(phi_grid, V=(low + high) / 2))


R_low, R_high = 1e4, 1e6
series_low = mean_with_series(R_low) / I_mean
series_high = mean_with_series(R_high) / I_mean
assert series_high < series_low < 1

# Neglected: voltage drop along a line driven from one end
R_segment = 3.0
V_line = np.full(lines - 1, V_half)
for _ in range(60):
    cell_current = leakage(phi0, V=V_line) * enhancement
    wire_current = np.cumsum(cell_current[::-1])[::-1]
    V_new = V_half - R_segment * np.cumsum(wire_current)
    change = np.max(np.abs(V_new - V_line))
    V_line = V_new
assert change < 1e-12
line_ratio = cell_current.sum() / ((lines - 1) * I_mean)

# Neglected: thickness variation
thickness_dev = 0.03
thickness_factor = average(
    leakage(phi0, thickness=film * (1 + thickness_dev * z_grid))) / I_med

# Neglected: tunnelling near the top of a parabolic barrier between traps
hbar, mass = const.hbar, const.m_e


def quantum_eV(phi):
    return hbar * np.sqrt(8 * phi * q / (mass * hop**2)) / q


below = 0.1                            # energy below the top, eV
turning = hop / 2 * np.sqrt(below / phi0)
action2 = 2 * turning * quad(
    lambda u: np.sqrt(2 * mass * q * below * (1 - u * u)) / hbar, -1, 1)[0]
assert abs(action2 / (2 * np.pi * below / quantum_eV(phi0)) - 1) < 1e-6


def tunnel_factor(phi):
    """Thermal average of the transmission, relative to classical passage."""
    phi = np.atleast_1d(phi)
    depth = np.maximum(phi - V_half * hop / (2 * film), 0) / kT
    u = np.linspace(0, 1, 2001)
    t = -depth[:, None] + (40 + depth[:, None]) * u
    slope = 2 * np.pi * kT / quantum_eV(phi)[:, None]
    return trapezoid(np.exp(-t) / (1 + np.exp(-slope * t)), t, axis=1)


tunnel_med = tunnel_factor(phi0)[0]
tunnel_enh = (average(leakage(phi_grid) * tunnel_factor(phi_grid))
              / (I_med * tunnel_med))

# Neglected: vanishing of the tilted barrier, and self-heating
lowering = V_half * hop / (2 * film)
clip_loss = 1 - average(leakage(phi_grid, clip=True)) / I_mean
R_thermal = 5e6                        # K/W
I_star = leakage(phi_star)
heating = R_thermal * V_half * I_star
heating_gain = leakage(phi_star, T_room + heating) / I_star - 1

budget = 10e-6
n_median = 1 + int(budget / (2 * I_med))
n_mean = 1 + int(budget / (2 * I_mean))

print(f"Film, cell side, hop: {film*1e9:.0f}, {side*1e9:.0f}, {hop*1e9:.0f} nm")
print(f"Trap density: {trap_density*1e-6:.1e} cm^-3; rate {attempt_rate:.0e} 1/s")
print(f"Half bias: {V_half:.2f} V; field {V_half/film*1e-8:.2f} MV/cm")
print(f"Mean barrier: {phi0:.3f} eV; deviation {sigma*1e3:.1f} meV")
print(f"Field lowering of barrier: {lowering:.3f} eV")
print(f"kT at {T_room:.0f} K: {kT*1e3:.2f} meV; s = {s:.4f}")
print(f"Lines per side: {lines}; half-selected cells M = {M}")
print(f"Median cell leakage: {I_med*1e9:.3f} nA")
print(f"Mean cell leakage (quadrature): {I_mean*1e9:.3f} nA")
print(f"Enhancement exp(s^2/2): {enhancement:.4f}")
print(f"Enhancement by quadrature: {I_mean/I_med:.4f}")
print(f"Array total from median: {M*I_med*1e6:.2f} uA")
print(f"Expected array total: {M*I_mean*1e6:.2f} uA")
print(f"Simulated mean total, {arrays} arrays: {totals.mean()*1e6:.2f} uA")
print(f"Simulated median cell leakage: {sample_median*1e9:.3f} nA")
print(f"Dominant barrier phi*: {phi_star:.4f} eV; leakage {I_star*1e9:.2f} nA")
print(f"Current share below phi*: {half_share:.4f}")
print(f"Fraction of cells below phi*: {100*fraction_half:.2f} %")
print(f"Relative scatter of total, formula: {100*scatter:.2f} %")
print(f"Relative scatter of total, simulated: {100*scatter_sim:.2f} %")
print(f"Median total / expected total: {typical_ratio:.4f}")
print(f"Typical share of leakiest cell: {100*largest_share:.2f} %")
print(f"Boundary sqrt(2 ln M) for unbounded lognormal: s = {s_limit:.3f}, sigma = {s_limit*kT*1e3:.1f} meV")
for s_wide, (ratio, share) in wide.items():
    print(f"s = {s_wide:.0f}: unbounded lognormal median/expected total {ratio:.4f}, top cell {share:.3f}")
print(f"Activation energy, median cell: {E_med:.4f} eV")
print(f"Activation energy, total: {E_mean:.4f} eV")
print(f"Difference sigma^2/kT: {sigma**2/kT:.4f} eV")
print(f"At {T_hot:.0f} K: s = {s_hot:.4f}, enhancement {I_mean_hot/I_med_hot:.4f}")
print(f"At {T_hot:.0f} K: median {I_med_hot*1e9:.2f} nA, mean {I_mean_hot*1e9:.2f} nA")
print(f"At {T_hot:.0f} K: expected array total {M*I_mean_hot*1e6:.1f} uA")
print(f"Budget {budget*1e6:.0f} uA, lines allowed by median: {n_median}")
print(f"Budget {budget*1e6:.0f} uA, lines allowed by mean: {n_mean}")
print(f"Shared deviation: {sigma_shared*1e3:.0f} meV; local {sigma_local*1e3:.2f} meV")
print(f"  median-array enhancement: {shared_enh:.3f}, simulated {shared_enh_sim:.3f}")
print(f"  log scatter: {sigma_shared/kT:.3f}, simulated {shared_log_sim:.3f}")
print(f"Uniform-barrier enhancement: {uniform_enh:.4f}")
print(f"Series {R_low/1e3:.0f} kohm: mean leakage times {series_low:.4f}")
print(f"Series {R_high/1e6:.0f} Mohm: mean leakage times {series_high:.4f}")
print(f"Line {R_segment:.0f} ohm/cell: far drop {(V_half-V_line[-1])*1e3:.2f} mV")
print(f"  line leakage times {line_ratio:.4f}")
print(f"Thickness deviation {100*thickness_dev:.0f} %: mean times {thickness_factor:.4f}")
print(f"Tunnelling: median leakage times {tunnel_med:.3f}")
print(f"Tunnelling: enhancement becomes {tunnel_enh:.3f}")
print(f"Loss from vanishing barriers: {clip_loss:.1e} of mean")
print(f"Thermal resistance: {R_thermal*1e-6:.0f} K/uW; heating at phi* {heating:.3f} K")
print(f"  leakage gain from heating at phi*: {100*heating_gain:.2f} %")
print(f"Cells above {I_switch*1e6:.0f} uA per array: {n_switch:.4f}, sim {n_switch_sim:.4f}")
print(f"  their share of mean leakage: {100*share_switch:.3f} %")
print("ALL CHECKS PASSED")
```

Printed output:

```
Film, cell side, hop: 20, 20, 5 nm
Trap density: 1.0e+19 cm^-3; rate 1e+13 1/s
Half bias: 1.20 V; field 0.60 MV/cm
Mean barrier: 0.400 eV; deviation 40.0 meV
Field lowering of barrier: 0.150 eV
kT at 300 K: 25.85 meV; s = 1.5473
Lines per side: 1024; half-selected cells M = 2046
Median cell leakage: 2.023 nA
Mean cell leakage (quadrature): 6.695 nA
Enhancement exp(s^2/2): 3.3102
Enhancement by quadrature: 3.3102
Array total from median: 4.14 uA
Expected array total: 13.70 uA
Simulated mean total, 4000 arrays: 13.69 uA
Simulated median cell leakage: 2.029 nA
Dominant barrier phi*: 0.3381 eV; leakage 22.16 nA
Current share below phi*: 0.5000
Fraction of cells below phi*: 6.09 %
Relative scatter of total, formula: 6.98 %
Relative scatter of total, simulated: 6.95 %
Median total / expected total: 0.9934
Typical share of leakiest cell: 2.85 %
Boundary sqrt(2 ln M) for unbounded lognormal: s = 3.905, sigma = 100.9 meV
s = 3: unbounded lognormal median/expected total 0.7905, top cell 0.182
s = 6: unbounded lognormal median/expected total 0.0095, top cell 0.569
Activation energy, median cell: 0.2500 eV
Activation energy, total: 0.1881 eV
Difference sigma^2/kT: 0.0619 eV
At 358 K: s = 1.2966, enhancement 2.3177
At 358 K: median 9.69 nA, mean 22.46 nA
At 358 K: expected array total 45.9 uA
Budget 10 uA, lines allowed by median: 2473
Budget 10 uA, lines allowed by mean: 747
Shared deviation: 20 meV; local 34.64 meV
  median-array enhancement: 2.454, simulated 2.393
  log scatter: 0.774, simulated 0.782
Uniform-barrier enhancement: 2.7082
Series 10 kohm: mean leakage times 0.9966
Series 1 Mohm: mean leakage times 0.8488
Line 3 ohm/cell: far drop 10.10 mV
  line leakage times 0.9680
Thickness deviation 3 %: mean times 1.0209
Tunnelling: median leakage times 2.023
Tunnelling: enhancement becomes 2.930
Loss from vanishing barriers: 3.0e-07 of mean
Thermal resistance: 5 K/uW; heating at phi* 0.133 K
  leakage gain from heating at phi*: 0.32 %
Cells above 1 uA per array: 0.0623, sim 0.0597
  their share of mean leakage: 0.691 %
ALL CHECKS PASSED
```
